# Minimum buffer thickness for a burnout-hardened drift region

## Statement

An n-type drift region of donor density $N$ and thickness $d$ is followed by an n-type buffer of donor density $N_b$ and then by the substrate. Electrons carry a current density of magnitude $J$ through both layers. Wherever the field is nonzero, they move at the saturated speed $v$ and their density is $n=J/(qv)$, with $q>0$ the elementary charge. Let

$$N<\frac{J}{qv}<N_b .$$

Then, under the premises listed below:

1. The field magnitude has its maximum over the two layers at the drift/buffer interface.

2. If this maximum is $E_c$, the field reaches zero before or at the substrate exactly when the buffer thickness $t_b$ satisfies

$$t_b\ \ge\ t_{\min}=\frac{\varepsilon E_c}{q\left(N_b-\dfrac{J}{qv}\right)} .$$

3. If the potential drop $V$ across drift region and buffer is prescribed together with $E_c$, and $t_b\ge t_{\min}$, then $t_{\min}$ is a root of

$$t^2-2Bt+d^2=0,\qquad B=\frac{V}{E_c}-d+\frac{q(N_b-N)d^2}{2\varepsilon E_c}.$$

Here $\varepsilon$ is the absolute permittivity. Hardening means in this entry that the field is zero at the buffer/substrate interface while the peak field is $E_c$.

## Premises and conventions

- **Geometry.** The problem is one-dimensional. The coordinate $x$ runs from the body junction at $x=0$ to the drift/buffer interface at $x=d$. In the buffer, $y=x-d$.
- **Sign of the field.** The substrate side is positive. The field vector points towards the body, and $F=-E_x\ge 0$ denotes its magnitude. Electrons move towards the substrate.
- **Charge.** All donors are ionized, holes are left out, and $\varepsilon$ is the same in both layers. The interface carries no sheet charge.
- **Current.** The state is stationary, without generation or recombination. The current is carried by drift alone.
- **Velocity law.** The electron speed is $v$ wherever $F>0$. Where $F=0$, it may take any value from 0 to $v$. This is the idealization of a velocity that saturates at vanishing field.
- **Body side.** The field at the body junction is positive, $F(0)>0$.

## Proof

### Space charge

In a stationary state without generation or recombination, charge conservation gives $dJ/dx=0$. Wherever $F>0$, the current is $J=qnv$, so

$$n=\frac{J}{qv}$$

has the same value in the drift region and in the high-field part of the buffer. The charge density is $q(N-n)$ in the former and $q(N_b-n)$ in the latter.

Gauss's law reads $dE_x/dx=\rho/\varepsilon$, where $\rho$ is the charge density. With $F=-E_x$ it becomes

$$\frac{dF}{dx}=-\frac{\rho}{\varepsilon}.$$

### Position of the peak

In the drift region,

$$\frac{dF}{dx}=\frac{q(n-N)}{\varepsilon}>0,$$

because $n>N$. The field therefore rises from its positive value $F(0)$ up to the interface. In the buffer, as long as $F>0$,

$$\frac{dF}{dy}=-\frac{q(N_b-n)}{\varepsilon}<0,$$

because $n<N_b$. Without sheet charge and with equal permittivities, $F$ is continuous at the interface. It rises before this plane and falls after it, so the maximum lies there. This proves the first claim.

### Buffer thickness

Set $F=E_c$ at $y=0$. Integration of the constant slope gives

$$F(y)=E_c-\frac{q(N_b-n)}{\varepsilon}\,y .$$

The zero of this line is at

$$y=t_{\min}=\frac{\varepsilon E_c}{q(N_b-n)},$$

and $n=J/(qv)$ turns this into the stated formula. The profile can also be written $F(y)=E_c(1-y/t_{\min})$.

If $t_b<t_{\min}$, the field at the substrate is

$$F_s=E_c\left(1-\frac{t_b}{t_{\min}}\right)>0,$$

so the buffer is too thin. If $t_b\ge t_{\min}$, the field reaches zero inside the buffer or at its end. Any remaining buffer can be neutral, with electron density $N_b$ and $F=0$. Its electrons move at $J/(qN_b)$, which is below $v$ because $J<qvN_b$. This continuation satisfies Gauss's law, current continuity and the velocity law. The second claim is proved.

### Sizing for a range of currents

At fixed $E_c$,

$$\frac{dt_{\min}}{dJ}=\frac{t_{\min}^2}{v\,\varepsilon E_c}>0 .$$

The thickness is also proportional to the peak field. A buffer sized for a current density $J_{\max}<qvN_b$ and a peak field $E_c$ therefore meets the criterion for every current density with $qvN<J\le J_{\max}$ and every peak field up to $E_c$, under the same premises.

### Relation to the applied voltage

In the drift region,

$$F(x)=E_c-\frac{q(n-N)}{\varepsilon}(d-x).$$

The potential drop is the integral of $F$. The drift region contributes a trapezoid and the buffer a triangle:

$$V=E_c d-\frac{q(n-N)d^2}{2\varepsilon}+\frac{E_c t_{\min}}{2}.$$

The thickness formula gives $qn=qN_b-\varepsilon E_c/t_{\min}$. Hence

$$\frac{q(n-N)}{\varepsilon}=\frac{q(N_b-N)}{\varepsilon}-\frac{E_c}{t_{\min}},$$

and the voltage becomes

$$V=E_c d-\frac{q(N_b-N)d^2}{2\varepsilon}+\frac{E_c d^2}{2t_{\min}}+\frac{E_c t_{\min}}{2}.$$

Multiplication by $2t_{\min}/E_c$ and collection of terms give the quadratic equation of the third claim. For $B>d$ its roots are real and positive,

$$t_\pm=B\pm\sqrt{B^2-d^2}.$$

Their product is $d^2$, so $t_-<d<t_+$. A root is admissible if the electron density that belongs to it satisfies $N<n<N_b$ and if

$$F(0)=E_c-\frac{q(n-N)d}{\varepsilon}>0 .$$

This completes the proof.

## Numerical illustration

Consider a model silicon carbide MOSFET with a drop of 1200 V across drift region and buffer. The buffer doping is 10¹⁷ cm⁻³. The drift region is specified with a doping of 10¹⁶ cm⁻³ and a thickness of 8000 nm. The assumed model parameters are a relative permittivity of 10, a saturated speed of 2 × 10⁷ cm/s and a peak field $E_c$ of 2 × 10⁶ V/cm. The results below belong to this model.

**Root of the voltage equation.** The coefficient is $B=$ 2.41 × 10⁴ nm, and the two roots are 1370 nm and 4.67 × 10⁴ nm. The larger root would require $F(0)=$ −1.07 × 10⁷ V/cm, which is negative, so it is excluded. The smaller root gives $F(0)=$ 6.58 × 10⁵ V/cm, which is positive.

**Electron density and current.** The smaller root belongs to

$$n=N_b-\frac{\varepsilon E_c}{q\,t_-},$$

which is 1.93 × 10¹⁶ cm⁻³. The current density $J=qvn$ is 6.18 × 10⁴ A/cm². It lies between $qvN=$ 3.20 × 10⁴ A/cm² and $qvN_b=$ 3.20 × 10⁵ A/cm², as the statement requires.

**Voltage check.** The drift region takes up 1060 V and the buffer 137 V. Their sum is the prescribed drop.

**Effect of the electron charge.** If $J/(qv)$ were omitted from the denominator, the thickness would come out as $\varepsilon E_c/(qN_b)=$ 1110 nm. With the interface field at $E_c$ and the current density found above, a buffer of that thickness would leave a field

$$F_s=E_c\,\frac{n}{N_b}$$

at the substrate, which is 3.85 × 10⁵ V/cm.

**Result.** The minimum buffer thickness of the model device is $t_{\min}=$ 1370 nm.